# Electron-electron collisions and impurity-limited mobility: the 3π/32 limit: verification in Python

```python
"""
Result under test: for nondegenerate electrons with impurity relaxation time
tau = tau0*x**1.5 (x = E/kT), infinitely frequent electron-electron (e-e)
collisions multiply the mobility by 3*pi/32.

Symbols: c = velocity / sqrt(2kT/m), x = c**2, F = normalized Maxwellian in c,
r = e-e strength / impurity strength = n*L_ee/(N_I*L_ei),
L = Coulomb logarithm factor, N_I = density of singly charged impurities.
Mobility factors are in units of e*tau0/m. The deviation from equilibrium
is c_z times a sum of Laguerre polynomials of x. The sum is cut off, so the
kinetic mobilities are lower bounds, and at large r their last printed digits
are not converged.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.special import gamma, eval_genlaguerre, roots_genlaguerre

q, hbar, kB = const.e, const.hbar, const.k
m0, eps0 = const.m_e, const.epsilon_0
LIMIT = 3*np.pi/32


def poly(k, x):
    return eval_genlaguerre(k, 1.5, x)


def poly_slope(k, x):
    return -eval_genlaguerre(k - 1, 2.5, x) if k > 0 else np.zeros_like(x)


# ---------- two limiting mobilities, from their definitions ----------
def average(h):
    top = quad(lambda x: h(x)*x**1.5*np.exp(-x), 0, 80, limit=200)[0]
    bottom = quad(lambda x: x**1.5*np.exp(-x), 0, 80, limit=200)[0]
    return top/bottom


free_factor = average(lambda x: x**1.5)
assert abs(free_factor - 8/np.sqrt(np.pi)) < 1e-7

# Momentum loss of a real displaced Maxwellian, without linearization.
drift = 0.01
friction = dblquad(
    lambda cosine, c: 2/np.sqrt(np.pi)*cosine
    * np.exp(-c*c + 2*c*drift*cosine - drift**2),
    0, 9, -1, 1, epsabs=1e-11, epsrel=1e-10)[0]
drift_factor = drift/friction
# Finite drift leaves a relative error of order drift**2 = 1e-4.
assert abs(drift_factor/(3*np.sqrt(np.pi)/4) - 1) < 2e-4
assert abs(drift_factor/free_factor/LIMIT - 1) < 2e-4

for power in (-0.5, 0.5, 1.0, 1.5):
    direct = 1/(average(lambda x: x**power)*average(lambda x: x**(-power)))
    formula = gamma(2.5)**2/(gamma(2.5 + power)*gamma(2.5 - power))
    assert abs(direct - formula) < 1e-6 and direct < 1

# Small-angle scattering by fixed charges: rate must be 2/v**3.
vel = sp.symbols('vx vy vz', real=True)
speed = sp.sqrt(sum(v*v for v in vel))
trial = vel[2]*sp.exp(-sum(v*v for v in vel))
scattered = 0
for i in range(3):
    flux = sum(((1 if i == j else 0)/speed - vel[i]*vel[j]/speed**3)
               * sp.diff(trial, vel[j]) for j in range(3))
    scattered += sp.diff(flux, vel[i])
for point in ((0.3, -0.7, 0.9), (1.1, 0.4, -0.5)):
    values = dict(zip(vel, point))
    left = float(scattered.subs(values))
    right = float((-2*trial/speed**3).subs(values))
    assert abs(left - right) < 1e-10

# ---------- collision matrices ----------
SIZE = 12


def radial_matrix(alpha):
    x, w = roots_genlaguerre(30, alpha)
    p = np.array([poly(k, x) for k in range(SIZE)])
    return 2/(3*np.sqrt(np.pi))*(p*w) @ p.T


impurity_matrix = radial_matrix(0.0)
constant_rate_matrix = radial_matrix(1.5)


def electron_matrix():
    # Centre-of-mass velocity G and relative velocity u; u lies along z.
    t, wt = roots_genlaguerre(26, 0.0)
    s, ws = roots_genlaguerre(26, 0.5)
    a, wa = np.polynomial.legendre.leggauss(26)
    t, s, a = [z.ravel() for z in np.meshgrid(t, s, a, indexing='ij')]
    weight = np.einsum('i,j,k->ijk', wt, ws, wa).ravel()
    u, big = np.sqrt(t), np.sqrt(s)
    cx = big*np.sqrt(1 - a*a)/np.sqrt(2)
    cz1, cz2 = (big*a + u)/np.sqrt(2), (big*a - u)/np.sqrt(2)
    x1, x2 = cx**2 + cz1**2, cx**2 + cz2**2
    rows = []
    for k in range(SIZE):
        dp = poly(k, x1) - poly(k, x2)
        s1, s2 = poly_slope(k, x1), poly_slope(k, x2)
        rows.append([dp + 2*cx*cx*(s1 - s2), dp,
                     2*cx*(cz1*s1 - cz2*s2)])
    d = np.array(rows)
    total = sum((d[:, i]*weight) @ d[:, i].T for i in range(3))
    return np.sqrt(2)/(12*np.pi)*total


ee_matrix = electron_matrix()
assert np.linalg.eigvalsh(ee_matrix[1:, 1:]).min() > 0

# Monte Carlo check in the original velocities, gradients by differences.
rng = np.random.default_rng(7)
samples = 300000
c1 = rng.normal(0, np.sqrt(0.5), (samples, 3))
c2 = rng.normal(0, np.sqrt(0.5), (samples, 3))


def numeric_gradient(k, c, step=1e-4):
    out = np.empty_like(c)
    for j in range(3):
        up, down = c.copy(), c.copy()
        up[:, j] += step
        down[:, j] -= step
        out[:, j] = (up[:, 2]*poly(k, (up**2).sum(1))
                     - down[:, 2]*poly(k, (down**2).sum(1)))/(2*step)
    return out


def contract(d1, d2, g):
    length = np.sqrt((g*g).sum(1))
    return ((d1*d2).sum(1)
            - (d1*g).sum(1)*(d2*g).sum(1)/length**2)/length


grad1 = [numeric_gradient(k, c1) for k in range(3)]
grad2 = [numeric_gradient(k, c2) for k in range(3)]
for i, j in ((1, 1), (1, 2), (2, 2)):
    draw = contract(grad1[i] - grad2[i], grad1[j] - grad2[j], c1 - c2)/4
    error = draw.std()/np.sqrt(samples)
    assert abs(draw.mean() - ee_matrix[i, j]) < 5*error
    assert error < 0.03*abs(ee_matrix[i, j])
for i, j in ((0, 0), (0, 1), (1, 1)):
    draw = contract(grad1[i], grad1[j], c1)/2
    error = draw.std()/np.sqrt(samples)
    assert abs(draw.mean() - impurity_matrix[i, j]) < 5*error
    assert error < 0.03*abs(impurity_matrix[i, j])


def kinetic_factor(r, size=SIZE, extra=0.0):
    # extra = energy-independent additional rate times tau0
    matrix = (impurity_matrix + r*ee_matrix
              + extra*constant_rate_matrix)[:size, :size]
    source = np.zeros(size)
    source[0] = 0.5
    return 2*source @ np.linalg.solve(matrix, source)


def kinetic_ratio(r, size=SIZE):
    return kinetic_factor(r, size)/free_factor


assert abs(kinetic_ratio(0) - 1) < 1e-5      # finite polynomial basis
assert abs(kinetic_ratio(1e6) - LIMIT) < 1e-5  # finite e-e strength
scan = np.array([kinetic_ratio(r) for r in np.logspace(-3, 4, 50)])
assert np.all(np.diff(scan) < 0)
assert scan.min() > LIMIT and scan.max() < 1
r_ten_percent = brentq(lambda r: kinetic_ratio(r) - 1.1*LIMIT, 0.1, 1e4)

# ---------- beta-Ga2O3 example, rough typical parameters ----------
temperature = 100.0
mass_ratio, eps_static, eps_high = 0.28, 10.0, 3.6
n, n_imp = 2e22, 5e22                 # m^-3
phonon_energy, donor_depth = 0.044*q, 0.030*q
elastic_modulus, deformation = 2.7e11, 7.0*q


def coulomb_log(b):
    return np.log1p(b) - b/(1 + b)


def impurity_parameters(temp, mass):
    eps, thermal = eps_static*eps0, kB*temp
    screening = np.sqrt(eps*thermal/(q*q*n))
    k = np.sqrt(6*mass*thermal)/hbar      # wave number at E = 3kT
    b = 4*k*k*screening**2
    rate0 = (n_imp*q**4*coulomb_log(b)
             / (16*np.pi*np.sqrt(2*mass)*eps**2*thermal**1.5))
    return 1/rate0, screening, k, b


mass = mass_ratio*m0
thermal = kB*temperature
tau0, screening, k3, b3 = impurity_parameters(temperature, mass)

# Angular integration of the screened Born cross-section at E = 3kT.
amplitude = 2*mass*q*q/(4*np.pi*eps_static*eps0*hbar**2)
angular = quad(lambda y: y/(2*k3*k3*y*screening**2 + 1)**2,
               0, 2, epsabs=0, epsrel=1e-10, limit=200)[0]
born_rate = (n_imp*hbar*k3/mass*2*np.pi*amplitude**2
             * screening**4*angular)
assert abs(born_rate*tau0*3**1.5 - 1) < 1e-7

unit = q*tau0/mass*1e4                 # cm^2/Vs
mu_free = unit*free_factor
ratio_r = n/n_imp
mu_actual = unit*kinetic_factor(ratio_r)
mu_limit = mu_free*LIMIT
basis_shift = unit*(kinetic_factor(ratio_r) - kinetic_factor(ratio_r, 8))
assert abs(basis_shift/mu_actual) < 1e-3


# ---------- size of neglected effects ----------
def limiting_ratio(weight, tau):
    def integral(h):
        return quad(h, 1e-4, 80, limit=300)[0]
    return (integral(weight)**2/integral(lambda x: weight(x)*tau(x))
            / integral(lambda x: weight(x)/tau(x)))


ratio_log = limiting_ratio(lambda x: x**1.5*np.exp(-x),
                           lambda x: x**1.5/coulomb_log(b3*x/3))
state_density = 2*(mass*thermal/(2*np.pi*hbar**2))**1.5


def filling(eta):
    return 2/np.sqrt(np.pi)*quad(
        lambda x: np.sqrt(x)/(np.exp(x - eta) + 1), 0, 80, limit=200)[0]


eta = brentq(lambda z: filling(z) - n/state_density, -15, 5)
ratio_fermi = limiting_ratio(
    lambda x: x**1.5/(4*np.cosh((x - eta)/2)**2), lambda x: x**1.5)


def phonon_rate(temp):
    # Absorption only, electron energy small against the phonon energy.
    # Emission by faster electrons is left out, though it matters even at 100 K.
    coupling = (q*q/(4*np.pi*eps0*hbar)*np.sqrt(mass/(2*phonon_energy))
                * (1/eps_high - 1/eps_static))
    return (2*coupling*phonon_energy/hbar
            / np.expm1(phonon_energy/(kB*temp)))


bohr = 4*np.pi*eps_static*eps0*hbar**2/(mass*q*q)
ionized_donors = (n_imp + n)/2
neutral = ionized_donors*2*n/state_density*np.exp(donor_depth/thermal)
neutral_rate = 20*bohr*hbar*neutral/mass
mu_phonon = q/(mass*phonon_rate(temperature))*1e4
mu_neutral = q/(mass*neutral_rate)*1e4
mu_acoustic = (2*np.sqrt(2*np.pi)*q*hbar**4*elastic_modulus
               / (3*mass**2.5*thermal**1.5*deformation**2)*1e4)
extra = (phonon_rate(temperature) + neutral_rate)*tau0
total_free = unit*kinetic_factor(0, extra=extra)
total_actual = unit*kinetic_factor(ratio_r, extra=extra)
assert mu_actual/mu_free < total_actual/total_free < 1

tau_heavy = impurity_parameters(temperature, 1.1*mass)[0]
mass_shift = tau_heavy/(1.1*tau0) - 1
tau_room = impurity_parameters(300.0, mass)[0]
mu_room = q*tau_room/mass*free_factor*1e4
mu_phonon_room = q/(mass*phonon_rate(300.0))*1e4
thermal_speed = np.sqrt(2*thermal/mass)
field = 0.1*thermal_speed*100/mu_actual


def show(label, value, unit_name, digits=4):
    print(f"{label}: {value:.{digits}g} {unit_name}")


show("Mobility factor, no e-e", free_factor, "(e tau0/m)", 6)
show("Mobility factor, displaced Maxwellian", drift_factor,
     "(e tau0/m)", 6)
show("Limiting ratio 3 pi/32", LIMIT, "(1)", 6)
show("Mobility lost in the limit", 100*(1 - LIMIT), "%")
for r in (0.1, 0.4, 1, 3, 10, 100):
    show(f"Kinetic mobility ratio at r={r}", kinetic_ratio(r), "(1)")
show("r needed to be within 10% of limit, lower bound", r_ten_percent, "(1)")
print("Example: beta-Ga2O3, rough typical parameters")
show("Temperature", temperature, "K")
show("Effective mass", mass_ratio, "m0")
show("Static relative permittivity", eps_static, "(1)")
show("High-frequency relative permittivity", eps_high, "(1)")
show("Electron density", n*1e-6, "cm^-3")
show("Ionized impurity density", n_imp*1e-6, "cm^-3")
show("Ionized donor density", ionized_donors*1e-6, "cm^-3")
show("Acceptor density", (n_imp - n)/2*1e-6, "cm^-3")
show("e-e strength r, equal logarithms", ratio_r, "(1)")
show("Screening length, free electrons only", screening*1e9, "nm")
show("Screening parameter b at 3kT", b3, "(1)")
show("Logarithm factor L at 3kT", coulomb_log(b3), "(1)")
show("tau0", tau0*1e15, "fs")
show("Impurity mobility, no e-e", mu_free, "cm2/Vs")
show("Impurity mobility, e-e with equal logarithms", mu_actual, "cm2/Vs")
show("Impurity mobility, e-e limit", mu_limit, "cm2/Vs")
show("Basis shift, 8 to 12 functions", basis_shift, "cm2/Vs", 2)
print("Neglected effects")
show("Limiting ratio with energy-dependent L", ratio_log, "(1)")
show("Density over band density of states", n/state_density, "(1)")
show("Limiting ratio with Fermi statistics", ratio_fermi, "(1)")
show("Ratio if e-e logarithm is halved", kinetic_ratio(ratio_r/2), "(1)")
show("Ratio if e-e logarithm is doubled", kinetic_ratio(ratio_r*2), "(1)")
show("Born parameter 1/(k aB) at 3kT", 1/(k3*bohr), "(1)", 3)
show("Mobility shift for 10% heavier mass", 100*mass_shift, "%", 3)
show("Optical phonon energy", phonon_energy/q*1000, "meV", 3)
show("Optical-phonon mobility, absorption only", mu_phonon, "cm2/Vs", 3)
show("Acoustic-phonon mobility", mu_acoustic, "cm2/Vs", 3)
show("Donor depth", donor_depth/q*1000, "meV", 3)
show("Neutral donor density", neutral*1e-6, "cm^-3", 3)
show("Neutral-donor mobility", mu_neutral, "cm2/Vs", 3)
show("Total mobility without phonon emission, no e-e", total_free, "cm2/Vs")
show("Total mobility without phonon emission, e-e with equal logarithms", total_actual, "cm2/Vs")
show("Total mobility ratio without phonon emission", total_actual/total_free, "(1)")
show("Field for drift = 0.1 thermal speed", field, "V/cm", 3)
show("Impurity mobility at 300 K, same n, no e-e", mu_room, "cm2/Vs", 3)
show("Optical-phonon mobility at 300 K, absorption only", mu_phonon_room, "cm2/Vs", 3)
print("no test failed")
```

Printed output:

```
Mobility factor, no e-e: 4.51352 (e tau0/m)
Mobility factor, displaced Maxwellian: 1.32942 (e tau0/m)
Limiting ratio 3 pi/32: 0.294524 (1)
Mobility lost in the limit: 70.55 %
Kinetic mobility ratio at r=0.1: 0.8875 (1)
Kinetic mobility ratio at r=0.4: 0.719 (1)
Kinetic mobility ratio at r=1: 0.5818 (1)
Kinetic mobility ratio at r=3: 0.4423 (1)
Kinetic mobility ratio at r=10: 0.3513 (1)
Kinetic mobility ratio at r=100: 0.301 (1)
r needed to be within 10% of limit, lower bound: 20.66 (1)
Example: beta-Ga2O3, rough typical parameters
Temperature: 100 K
Effective mass: 0.28 m0
Static relative permittivity: 10 (1)
High-frequency relative permittivity: 3.6 (1)
Electron density: 2e+16 cm^-3
Ionized impurity density: 5e+16 cm^-3
Ionized donor density: 3.5e+16 cm^-3
Acceptor density: 1.5e+16 cm^-3
e-e strength r, equal logarithms: 0.4 (1)
Screening length, free electrons only: 15.43 nm
Screening parameter b at 3kT: 181 (1)
Logarithm factor L at 3kT: 4.209 (1)
tau0: 104.1 fs
Impurity mobility, no e-e: 2952 cm2/Vs
Impurity mobility, e-e with equal logarithms: 2122 cm2/Vs
Impurity mobility, e-e limit: 869.4 cm2/Vs
Basis shift, 8 to 12 functions: 0.01 cm2/Vs
Neglected effects
Limiting ratio with energy-dependent L: 0.4761 (1)
Density over band density of states: 0.02795 (1)
Limiting ratio with Fermi statistics: 0.298 (1)
Ratio if e-e logarithm is halved: 0.8139 (1)
Ratio if e-e logarithm is doubled: 0.6148 (1)
Born parameter 1/(k aB) at 3kT: 1.21 (1)
Mobility shift for 10% heavier mass: -6.74 %
Optical phonon energy: 44 meV
Optical-phonon mobility, absorption only: 4.66e+03 cm2/Vs
Acoustic-phonon mobility: 4.22e+04 cm2/Vs
Donor depth: 30 meV
Neutral donor density: 6.36e+16 cm^-3
Neutral-donor mobility: 6.32e+03 cm2/Vs
Total mobility without phonon emission, no e-e: 1165 cm2/Vs
Total mobility without phonon emission, e-e with equal logarithms: 1072 cm2/Vs
Total mobility ratio without phonon emission: 0.9209 (1)
Field for drift = 0.1 thermal speed: 490 V/cm
Impurity mobility at 300 K, same n, no e-e: 1.01e+04 cm2/Vs
Optical-phonon mobility at 300 K, absorption only: 127 cm2/Vs
no test failed
```
